# Why an Infinite Array of Via Stresses Has No Unique Sum: verification in Python

```python
"""
Result under test: the sum of isolated inverse-square via stresses over a
square lattice depends on the array outline. In units of the pitch,
    sum 1/(z-w)^2 = P(z) + J(outline),
where P is the Weierstrass function of the unit square lattice and, at the
centre of a rectangle of aspect q = Lx/Ly, J = 4 arctan(q) - pi.
Stress outside vias: s_xx - i s_xy = A (a/p)^2 sum, s_yy = -s_xx.
a: via radius, p: pitch, f = pi a^2/p^2, A = -E*misfit/2 (thin plate).
A die filled by vias and free at its edges has zero mean stress instead.
Tension is positive. Material data are rough typical values.
"""
import numpy as np
from scipy.special import gamma, j1
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

pi = np.pi
radius, pitch, thickness = 2.5e-6, 10e-6, 50e-6
young, poisson = 150e9, 0.17
young_cu, poisson_cu = 120e9, 0.34
alpha_cu, alpha_si, delta_t = 17e-6, 2.6e-6, -100.0
piezo44, yield_cu, plate_radius = 1.4e-9, 200e6, 5e-3
misfit = (alpha_cu - alpha_si) * delta_t
A = -young * misfit / 2
ratio = radius / pitch
fill = pi * ratio**2
MPa = 1e6


def weierstrass(z):
    n = np.arange(-12, 13)
    return np.sum(pi**2 / np.sin(pi * (z - 1j * n))**2) - pi


def lattice(M, N):
    m, n = np.meshgrid(np.arange(-M, M + 1), np.arange(-N, N + 1),
                       indexing="ij")
    return (m + 1j * n).ravel()


def array_sum(z, M, N):
    return np.sum(1 / (z - lattice(M, N))**2)


def rectangle_term(x, M, N):
    """Outline term at (x, 0), from angles subtended by left/right edges."""
    Lx, Ly = M + 0.5, N + 0.5
    return pi - 2*np.arctan(Ly/(Lx - x)) - 2*np.arctan(Ly/(Lx + x))


# Weierstrass function: fast series against its definition and a closed value
z_test = 0.5 + 0.3j
w = lattice(300, 300)
w = w[w != 0]
definition = 1/z_test**2 + np.sum(1/(z_test - w)**2 - 1/w**2)
assert abs(definition - weierstrass(z_test)) < 1e-3
P_mid = weierstrass(0.5).real
assert abs(P_mid - gamma(0.25)**4 / (8*pi)) < 1e-10

# Absolute values diverge logarithmically
ring = w[(abs(w) > 150) & (abs(w) < 300)]
ring_sum = np.sum(1 / abs(ring)**2)
assert abs(ring_sum - 2*pi*np.log(2)) < 0.02

# Explicit sums for several outlines, including an off-centre field point
arrays = {"square": (20, 20), "wide": (40, 10), "tall": (10, 40)}
sums = {}
for name, (M, N) in arrays.items():
    sums[name] = array_sum(0.5, M, N).real
    assert abs(sums[name] - P_mid - rectangle_term(0.5, M, N)) < 0.01
off_centre = array_sum(25.5, 40, 40).real
off_term = rectangle_term(25.5, 40, 40)
assert abs(off_centre - P_mid - off_term) < 0.01 and abs(off_term) > 0.1
row_first = array_sum(0.5, 20000, 20).real - P_mid
column_first = array_sum(0.5, 20, 20000).real - P_mid
assert abs(row_first - pi) < 0.01 and abs(column_first + pi) < 0.01
# The outline term is uniform near the centre
other_shift = array_sum(z_test, 20000, 20) - weierstrass(z_test)
assert abs(other_shift - row_first) < 0.01

# Tilted elliptical outline: both normal and shear parts
w = lattice(520, 520)
w = w[w != 0]
tilt, major, minor = 0.5, 500.0, 200.0
turned = w * np.exp(-1j * tilt)
inside = (turned.real/major)**2 + (turned.imag/minor)**2 < 1
ellipse_sum = np.sum(1 / w[inside]**2)
ellipse_law = pi*(major-minor)/(major+minor)*np.exp(-2j*tilt)
assert abs(ellipse_sum - ellipse_law) < 0.01

# Circle and diamond outlines have no outline term
assert abs(np.sum(1 / w[abs(w) < 500]**2)) < 1e-8
assert abs(np.sum(1 / w[abs(w.real) + abs(w.imag) < 500]**2)) < 1e-8

# Mean stress of the central cell by quadrature, via interior included
q = (np.arange(48) + 0.5)/48 - 0.5
points = (q[:, None] + 1j*q[None, :]).ravel()
far = lattice(30, 10)
far = far[far != 0]
others = ratio**2*np.sum(1/(points[:, None] - far[None, :])**2, axis=1).real
own = ratio**2*(1/points**2).real
in_via = abs(points) < ratio
mean_x = np.mean(others + np.where(in_via, 1.0, own))
mean_y = np.mean(-others + np.where(in_via, 1.0, -own))
aspect = 61/21
assert abs(mean_x - fill*4/pi*np.arctan(aspect)) < 0.015*fill
assert abs(mean_y - fill*4/pi*np.arctan(1/aspect)) < 0.015*fill


# Fourier solution with zero mean stress. Radial smoothing of the misfit
# leaves the stress outside its (practically finite) range unchanged.
def fourier_stress(x, y):
    n = np.arange(-45, 46)
    kx, ky = np.meshgrid(2*pi*n, 2*pi*n, indexing="ij")
    k2 = kx**2 + ky**2
    keep = k2 > 0
    kx, ky, k2 = kx[keep], ky[keep], k2[keep]
    ka = np.sqrt(k2)*ratio
    amp = 2*fill*2*j1(ka)/ka*np.exp(-k2*0.04**2/2)*np.cos(kx*x + ky*y)
    return np.sum(amp*ky**2/k2), np.sum(amp*kx**2/k2)


for x, y in [(0.5, 0.0), (0.5, 0.3)]:
    fx, fy = fourier_stress(x, y)
    value = ratio**2*weierstrass(x + 1j*y).real
    assert abs(fx - (value - fill)) < 1e-5
    assert abs(fy - (-value - fill)) < 1e-5


def finite_elements(xs, ys, stiff, strain0, fixed, axisym=False):
    """Bilinear elements; strains ordered xx, yy, xy, hoop."""
    nx, ny = len(xs) - 1, len(ys) - 1
    i, j = [v.ravel() for v in np.meshgrid(np.arange(nx), np.arange(ny),
                                           indexing="ij")]
    hx, hy = np.diff(xs)[i], np.diff(ys)[j]
    corner = i*(ny + 1) + j
    nodes = np.stack([corner, corner+ny+1, corner+ny+2, corner+1], axis=1)
    dofs = np.stack([2*nodes, 2*nodes + 1], axis=2).reshape(-1, 8)
    sx, sy = np.array([-1, 1, 1, -1]), np.array([-1, -1, 1, 1])

    def strain_matrix(s, t):
        B = np.zeros((nx*ny, 4, 8))
        dx = np.outer(2/hx, sx*(1 + t*sy)/4)
        dy = np.outer(2/hy, sy*(1 + s*sx)/4)
        B[:, 0, 0::2], B[:, 1, 1::2] = dx, dy
        B[:, 2, 0::2], B[:, 2, 1::2] = dy, dx
        weight = hx*hy/4
        if axisym:
            r = xs[i] + hx*(1 + s)/2
            B[:, 3, 0::2] = ((1 + s*sx)*(1 + t*sy)/4)[None, :]/r[:, None]
            weight = weight*r
        return B, weight

    K, load = np.zeros((nx*ny, 8, 8)), np.zeros((nx*ny, 8))
    g = 1/np.sqrt(3)
    for s in (-g, g):
        for t in (-g, g):
            B, weight = strain_matrix(s, t)
            BtC = np.swapaxes(B, 1, 2) @ stiff
            K += weight[:, None, None]*(BtC @ B)
            load += weight[:, None]*(BtC @ strain0[:, :, None])[:, :, 0]
    size = 2*(nx + 1)*(ny + 1)
    rows, cols = np.repeat(dofs, 8, axis=1), np.tile(dofs, (1, 8))
    matrix = coo_matrix((K.ravel(), (rows.ravel(), cols.ravel())),
                        shape=(size, size)).tocsr()
    force = np.bincount(dofs.ravel(), load.ravel(), minlength=size)
    free = np.setdiff1d(np.arange(size), fixed)
    u = np.zeros(size)
    u[free] = spsolve(matrix[free][:, free].tocsc(), force[free])
    B, _ = strain_matrix(0.0, 0.0)
    strain = (B @ u[dofs][:, :, None])[:, :, 0] - strain0
    stress = (stiff @ strain[:, :, None])[:, :, 0]
    return u.reshape(nx+1, ny+1, 2), stress.reshape(nx, ny, 4)


def plane_stiffness(q11, q12, q66):
    C = np.zeros((4, 4))
    C[0, 0] = C[1, 1] = q11
    C[0, 1] = C[1, 0] = q12
    C[2, 2] = q66
    return C


def isotropic_plane(E, nu):
    return plane_stiffness(E/(1-nu**2), nu*E/(1-nu**2), E/(2*(1+nu)))


# Rectangular die, 9 by 5 vias, lengths in pitches
cells_x, cells_y, per = 9, 5, 16
xs = np.linspace(0, cells_x, cells_x*per + 1)
ys = np.linspace(0, cells_y, cells_y*per + 1)
sub = (np.arange(per*8) + 0.5)/(per*8) - 0.5
disc = (sub[:, None]**2 + sub[None, :]**2 < ratio**2).astype(float)
cover = disc.reshape(per, 8, per, 8).mean(axis=(1, 3))
cover = np.tile(cover, (cells_x, cells_y)).ravel()
strain0 = misfit*cover[:, None]*np.array([1.0, 1.0, 0.0, 0.0])
node_id = np.arange(len(xs)*len(ys)).reshape(len(xs), len(ys))
rigid = np.array([0, 1, 2*node_id[-1, 0] + 1])
edge = np.unique(np.concatenate([node_id[0], node_id[-1],
                                 node_id[:, 0], node_id[:, -1]]))
clamped = np.concatenate([2*edge, 2*edge + 1])


def die_stress(C_si, C_via, fixed):
    stiff = C_si + cover[:, None, None]*(C_via - C_si)
    _, s = finite_elements(xs, ys, stiff, strain0, fixed)
    cell = s[4*per:5*per, 2*per:3*per, :2].mean(axis=(0, 1))
    ix, iy = 5*per, 5*per//2
    gap = s[ix-1:ix+1, iy-1:iy+1, :2].mean(axis=(0, 1))
    return cell, gap


C_iso = isotropic_plane(young, poisson)
C_cu = isotropic_plane(young_cu, poisson_cu)
free_x = A*(ratio**2*P_mid - fill)
free_y = A*(-ratio**2*P_mid - fill)
cell_free, gap_free = die_stress(C_iso, C_iso, rigid)
assert np.max(abs(cell_free)) < 0.03*A*fill
# mesh error: sixteen elements per pitch and a stepped via edge
assert np.max(abs(gap_free - np.array([free_x, free_y]))) < 0.03*A
cell_clamped, _ = die_stress(C_iso, C_iso, clamped)
clamped_law = 2*A*fill/(1 - poisson)
assert np.max(abs(cell_clamped/clamped_law - 1)) < 0.03

# Neglected stiffness contrast and cubic anisotropy, die edges along [110].
# The mesh error in s_xx, up to about 1.5 MPa here, exceeds the small shift
# due to copper stiffness, so this mesh does not resolve that shift.
_, gap_cu = die_stress(C_iso, C_cu, rigid)
c11, c12, c44 = 166e9, 64e9, 80e9
q11, q12 = c11 - c12**2/c11, c12 - c12**2/c11
C_cubic = plane_stiffness((q11+q12)/2 + c44, (q11+q12)/2 - c44, (q11-q12)/2)
cell_cubic, gap_cubic = die_stress(C_cubic, C_cu, rigid)
assert np.max(abs(cell_cubic)) < 0.03*A*fill

# One via through a plate of finite thickness: lengths in micrometres
a_um, h_um = radius*1e6, thickness*1e6
rs = np.concatenate([np.linspace(0, a_um, 9),
                     np.geomspace(a_um, 400.0, 101)[1:]])
zs = h_um/2*(1 - (1 - np.linspace(0, 1, 41))**2)
lam = young*poisson/((1+poisson)*(1-2*poisson))
mu = young/(2*(1+poisson))
C3 = np.zeros((4, 4))
for p_index in (0, 1, 3):
    for q_index in (0, 1, 3):
        C3[p_index, q_index] = lam + (2*mu if p_index == q_index else 0)
C3[2, 2] = mu
nr, nz = len(rs) - 1, len(zs) - 1
via_element = np.repeat(rs[1:] <= a_um*(1 + 1e-9), nz).astype(float)
strain3 = misfit*via_element[:, None]*np.array([1.0, 1.0, 0.0, 1.0])
ids = np.arange((nr+1)*(nz+1)).reshape(nr+1, nz+1)
fixed3 = np.unique(np.concatenate([2*ids[0], 2*ids[:, 0] + 1]))
u3, _ = finite_elements(rs, zs, np.broadcast_to(C3, (nr*nz, 4, 4)),
                        strain3, fixed3, axisym=True)


def thickness_factor(r, level):
    """Deviatoric stress divided by the thin-plate inverse-square law."""
    e = np.searchsorted(rs, r) - 1
    r0, r1 = rs[e], rs[e+1]
    u0, u1 = u3[e, level, 0], u3[e+1, level, 0]
    deviator = mu*((u1-u0)/(r1-r0) - (u0+u1)/(r0+r1))
    return deviator/(A*a_um**2/((r0+r1)/2)**2)


near_surface, near_middle = thickness_factor(5, -1), thickness_factor(5, 0)
far_surface, far_middle = thickness_factor(150, -1), thickness_factor(150, 0)
# The near limits hold only for distance much less than thickness
assert abs(near_surface/2 - 1) < 0.08
assert abs(near_middle*(1 - poisson) - 1) < 0.08
assert abs(far_surface - 1) < 0.04 and abs(far_middle - 1) < 0.04


def show(label, value, unit="", digits=2):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("via radius", radius*1e6, "um", 1)
show("pitch", pitch*1e6, "um", 1)
show("die thickness", thickness*1e6, "um", 1)
show("rough silicon model modulus", young/1e9, "GPa", 0)
show("silicon model Poisson ratio", poisson)
show("rough copper expansion", alpha_cu*1e6, "1e-6/K", 1)
show("rough silicon expansion", alpha_si*1e6, "1e-6/K", 1)
show("temperature change", delta_t, "K", 0)
show("misfit strain", misfit*1e3, "1e-3", 3)
show("via stress A", A/MPa, "MPa")
show("fill fraction f", fill, digits=4)
show("A f", A*fill/MPa, "MPa")
show("P at midpoint", P_mid, digits=5)
show("absolute sum, radii 150 to 300", ring_sum, digits=4)
show("2 pi ln 2", 2*pi*np.log(2), digits=4)
show("row-first outline term J", row_first, digits=4)
show("column-first outline term J", column_first, digits=4)
for name, (M, N) in arrays.items():
    sx_value = A*ratio**2*sums[name]/MPa
    print(f"{name} array {2*M+1} x {2*N+1}: lattice sum "
          f"{sums[name]:.4f}, s_xx {sx_value:.2f} MPa")
show("wide minus tall s_xx",
     A*ratio**2*(sums["wide"]-sums["tall"])/MPa, "MPa")
show("off-centre J, 81 x 81, x = 25.5 pitches", off_term, digits=4)
print(f"tilted ellipse sum: {ellipse_sum.real:.4f} "
      f"{ellipse_sum.imag:+.4f} i")
show("61 x 21 cell mean s_xx", A*mean_x/MPa, "MPa")
show("61 x 21 cell mean s_yy", A*mean_y/MPa, "MPa")
show("free die midpoint s_xx, formula", free_x/MPa, "MPa")
show("free die midpoint s_yy, formula", free_y/MPa, "MPa")
print(f"free die midpoint, finite elements: s_xx {gap_free[0]/MPa:.2f}, "
      f"s_yy {gap_free[1]/MPa:.2f} MPa")
print(f"free die cell mean, finite elements: s_xx {cell_free[0]/MPa:.3f}, "
      f"s_yy {cell_free[1]/MPa:.3f} MPa")
show("clamped die mean, formula", clamped_law/MPa, "MPa")
print(f"clamped die mean, finite elements: s_xx {cell_clamped[0]/MPa:.2f}, "
      f"s_yy {cell_clamped[1]/MPa:.2f} MPa")
print(f"rough copper modulus {young_cu/1e9:.0f} GPa, "
      f"Poisson ratio {poisson_cu:.2f}")
print(f"free die with copper stiffness, coarse mesh: s_xx {gap_cu[0]/MPa:.2f}, "
      f"s_yy {gap_cu[1]/MPa:.2f} MPa")
print(f"rough cubic constants c11, c12, c44: {c11/1e9:.0f}, "
      f"{c12/1e9:.0f}, {c44/1e9:.0f} GPa")
print(f"free die, copper and cubic silicon, coarse mesh: s_xx {gap_cubic[0]/MPa:.2f}, "
      f"s_yy {gap_cubic[1]/MPa:.2f} MPa")
show("near-field factor, surface, r about 5 um", near_surface, digits=3)
show("near-field factor, mid-depth, r about 5 um", near_middle, digits=3)
show("far-field factor, surface, r about 150 um", far_surface, digits=3)
show("far-field factor, mid-depth, r about 150 um", far_middle, digits=3)
show("surrounding plate radius", plate_radius*1e3, "mm", 1)
show("finite-plate stress estimate, 1701 vias",
     -A*1701*(radius/plate_radius)**2/MPa, "MPa", 3)
show("thin-plate via von Mises stress", A/MPa, "MPa")
show("deep isolated via von Mises estimate, silicon constants", A/(1-poisson)/MPa, "MPa")
show("rough copper yield stress", yield_cu/MPa, "MPa", 0)
show("rough piezoresistance coefficient pi44", piezo44*1e9, "1/GPa", 1)
show("rough hole mobility change, row-first term, isotropic stress model", -100*piezo44*A*fill, "%")
print("verified")
```

Running it gives:

```
via radius: 2.5 um
pitch: 10.0 um
die thickness: 50.0 um
rough silicon model modulus: 150 GPa
silicon model Poisson ratio: 0.17
rough copper expansion: 17.0 1e-6/K
rough silicon expansion: 2.6 1e-6/K
temperature change: -100 K
misfit strain: -1.440 1e-3
via stress A: 108.00 MPa
fill fraction f: 0.1963
A f: 21.21 MPa
P at midpoint: 6.87519
absolute sum, radii 150 to 300: 4.3547
2 pi ln 2: 4.3552
row-first outline term J: 3.1375
column-first outline term J: -3.1375
square array 41 x 41: lattice sum 6.8746, s_xx 46.40 MPa
wide array 81 x 21: lattice sum 9.0019, s_xx 60.76 MPa
tall array 21 x 81: lattice sum 4.7482, s_xx 32.05 MPa
wide minus tall s_xx: 28.71 MPa
off-centre J, 81 x 81, x = 25.5 pitches: -0.3914
tilted ellipse sum: 0.7276 -1.1331 i
61 x 21 cell mean s_xx: 33.25 MPa
61 x 21 cell mean s_yy: 8.75 MPa
free die midpoint s_xx, formula: 25.20 MPa
free die midpoint s_yy, formula: -67.61 MPa
free die midpoint, finite elements: s_xx 24.26, s_yy -67.62 MPa
free die cell mean, finite elements: s_xx 0.006, s_yy -0.006 MPa
clamped die mean, formula: 51.10 MPa
clamped die mean, finite elements: s_xx 51.28, s_yy 51.27 MPa
rough copper modulus 120 GPa, Poisson ratio 0.34
free die with copper stiffness, coarse mesh: s_xx 24.62, s_yy -67.78 MPa
rough cubic constants c11, c12, c44: 166, 64, 80 GPa
free die, copper and cubic silicon, coarse mesh: s_xx 39.49, s_yy -68.29 MPa
near-field factor, surface, r about 5 um: 1.998
near-field factor, mid-depth, r about 5 um: 1.201
far-field factor, surface, r about 150 um: 1.000
far-field factor, mid-depth, r about 150 um: 1.001
surrounding plate radius: 5.0 mm
finite-plate stress estimate, 1701 vias: -0.046 MPa
thin-plate via von Mises stress: 108.00 MPa
deep isolated via von Mises estimate, silicon constants: 130.12 MPa
rough copper yield stress: 200 MPa
rough piezoresistance coefficient pi44: 1.4 1/GPa
rough hole mobility change, row-first term, isotropic stress model: -2.97 %
verified
```
